# Odd rings and the conduction minimum in the Weaire-Thorpe model: test program

```python
"""
Weaire-Thorpe model on a finite connected network with four bonds per atom.
H = V1*S + V2*B: S couples different orbitals on one atom, B swaps the two
orbitals of each bond. V1 < 0, V2 < 0, |V2| > 2|V1|; 2N of 4N levels filled.
Result under test: the conduction minimum is
    Ec = V1 + sqrt(4 V1^2 + V2^2 + V1 V2 k),
k = lowest adjacency eigenvalue, and Ec exceeds its bipartite value
|V2| - 3|V1| exactly when the network contains an odd ring.
Energies are in eV. H is always built and diagonalized from its definition.
"""
from collections import deque
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

V1, V2 = -1.8, -4.4
rng = np.random.default_rng(7)


def bond(i, j):
    return (min(i, j), max(i, j))


def diamond(m):
    """Periodic diamond cell, m^3 primitive cells; sublattice A comes first."""
    def cell(x, y, z):
        return ((x % m) * m + y % m) * m + z % m
    bonds = set()
    for x in range(m):
        for y in range(m):
            for z in range(m):
                for dx, dy, dz in ((0, 0, 0), (1, 0, 0), (0, 1, 0), (0, 0, 1)):
                    bonds.add((cell(x, y, z),
                               m**3 + cell(x - dx, y - dy, z - dz)))
    return 2 * m**3, bonds


def switch(bonds, i, j, a, b):
    """Keep bond i-j; replace i-a and j-b by i-b and j-a. None if not simple."""
    new = {bond(i, b), bond(j, a)}
    if a == b or new & bonds:
        return None
    return (bonds - {bond(i, a), bond(j, b)}) | new


def one_switch(m):
    n, bonds = diamond(m)
    return n, switch(bonds, 0, m**3, m**3 + (m - 1) * m**2, m**2)


def neighbours(n, bonds):
    table = [[] for _ in range(n)]
    for i, j in sorted(bonds):
        table[i].append(j)
        table[j].append(i)
    assert all(len(row) == 4 for row in table)
    return table


def random_switches(n, bonds, count):
    done = 0
    while done < count:
        table = neighbours(n, bonds)
        i = int(rng.integers(n))
        j = int(rng.choice(table[i]))
        a = int(rng.choice([x for x in table[i] if x != j]))
        b = int(rng.choice([x for x in table[j] if x != i]))
        trial = switch(bonds, i, j, a, b)
        if trial is not None:
            bonds, done = trial, done + 1
    return bonds


def scramble_bipartite(bonds, count):
    """Random rewiring that only ever joins sublattice A to sublattice B."""
    bonds, done = set(bonds), 0
    while done < count:
        ordered = sorted(bonds)
        p, q = rng.choice(len(ordered), 2, replace=False)
        (i, j), (x, y) = ordered[p], ordered[q]
        if i != x and j != y and not ({(i, y), (x, j)} & bonds):
            bonds = (bonds - {(i, j), (x, y)}) | {(i, y), (x, j)}
            done += 1
    return bonds


def distances(table, sources):
    dist, parent = [-1] * len(table), [-1] * len(table)
    queue = deque(sources)
    for v in sources:
        dist[v] = 0
    while queue:
        v = queue.popleft()
        for w in table[v]:
            if dist[w] < 0:
                dist[w], parent[w] = dist[v] + 1, v
                queue.append(w)
    return dist, parent


def connected(n, bonds):
    return min(distances(neighbours(n, bonds), [0])[0]) >= 0


def shortest_odd_ring(n, bonds):
    """Atoms of a shortest odd ring, or None when there is none."""
    table, best = neighbours(n, bonds), None
    for root in range(n):
        dist, parent = distances(table, [root])
        for x, y in sorted(bonds):
            if dist[x] == dist[y] and (
                    best is None or 2 * dist[x] + 1 < len(best)):
                ring = [root]
                for v in (x, y):
                    while v != root:
                        ring.append(v)
                        v = parent[v]
                best = ring
    if best is not None:
        assert len(set(best)) == len(best) and len(best) % 2 == 1
    return best


def adjacency_levels(n, bonds):
    A = np.zeros((n, n))
    for i, j in bonds:
        A[i, j] = A[j, i] = 1.0
    return np.linalg.eigvalsh(A)


def levels(bonds, v1=V1, v2=V2, v3=0.0, factor=None):
    """All 4N energies of H; v3 couples a hybrid to its partner's back hybrids."""
    ordered = sorted(bonds)
    owner = np.array(ordered).ravel()
    size = len(owner)
    S = (owner[:, None] == owner[None, :]).astype(float) - np.eye(size)
    B = np.zeros((size, size))
    scaled = np.zeros((size, size))
    for q, (i, j) in enumerate(ordered):
        f = 1.0 if factor is None else factor[i, j]
        B[2*q, 2*q+1] = B[2*q+1, 2*q] = 1.0
        scaled[2*q, 2*q+1] = scaled[2*q+1, 2*q] = f
    H = v1 * S + v2 * scaled
    if v3 != 0.0:
        H = H + v3 * (B @ S + S @ B)
    return np.linalg.eigvalsh(H)


def formula_spectrum(n, lam, bipartite):
    root = np.sqrt(4*V1**2 + V2**2 + V1*V2*lam)
    upper = (V1 + root)[:-1]
    lower = (V1 - root)[1:] if bipartite else V1 - root
    flat_low = np.full(n + int(bipartite), V2 - V1)
    flat_high = np.full(n + 1, -V1 - V2)
    return np.sort(np.concatenate([upper, lower, flat_low, flat_high]))


def formula_edge(k):
    return V1 + np.sqrt(4*V1**2 + V2**2 + V1*V2*k)


Ec0 = abs(V2) - 3*abs(V1)
Ev0 = abs(V1) - abs(V2)
s = abs(V2) - 2*abs(V1)
print(f"V1 = {V1:.2f} eV, V2 = {V2:.2f} eV, V1*V2 = {V1*V2:.3f} eV^2")
print(f"s = |V2|-2|V1| = {s:.3f} eV")
print(f"bipartite: valence max {Ev0:.3f} eV, conduction min {Ec0:.3f} eV")
print(f"bipartite gap = {Ec0-Ev0:.3f} eV")

# Five atoms, all mutually bonded: the smallest fourfold network, with triangles
k5 = {(i, j) for i in range(5) for j in range(i + 1, 5)}
lam5, E5 = adjacency_levels(5, k5), levels(k5)
assert np.allclose(E5, formula_spectrum(5, lam5, False), atol=1e-9)
print(f"five-atom network: k = {lam5[0]:.4f}, Ec = {E5[10]:.4f} eV, "
      f"raise = {E5[10]-Ec0:.4f} eV")

# Whole spectrum, with multiplicities, on diamond and on a switched cell
for (n, bonds), bip in ((diamond(3), True), (one_switch(3), False)):
    assert connected(n, bonds)
    assert (shortest_odd_ring(n, bonds) is None) == bip
    assert np.allclose(levels(bonds),
                       formula_spectrum(n, adjacency_levels(n, bonds), bip),
                       atol=1e-8)

# Odd ring <=> raised edge, on random small networks of both kinds
counts = {True: 0, False: 0}
n16, start = diamond(2)
for trial in range(40):
    if trial % 2:
        bonds = random_switches(n16, start, int(rng.integers(1, 12)))
    else:
        bonds = scramble_bipartite(start, 15)
    if not connected(n16, bonds):
        continue
    ring = shortest_odd_ring(n16, bonds)
    E = levels(bonds)
    lift = E[2*n16] - Ec0
    assert (lift > 1e-6) == (ring is not None)
    assert abs(lift) < 1e-9 or lift > 0
    assert abs(E[2*n16 - 1] - Ev0) < 1e-9
    if ring is not None:
        p = max(distances(neighbours(n16, bonds), ring)[0])
        d = 4 + adjacency_levels(n16, bonds)[0]
        assert d >= 4 / (n16 * (len(ring) + 4*p)) - 1e-12
    counts[ring is not None] += 1
assert min(counts.values()) >= 5
print(f"random 16-atom networks: {counts[True]} with odd rings, all raised; "
      f"{counts[False]} without, none raised")

# One bond switch in diamond cells of growing size
print("one bond switch (r = shortest odd ring, p = farthest atom from it):")
raises = []
for m in (3, 4, 5, 6):
    n, bonds = one_switch(m)
    assert connected(n, bonds)
    ring = shortest_odd_ring(n, bonds)
    r, p = len(ring), max(distances(neighbours(n, bonds), ring)[0])
    k = adjacency_levels(n, bonds)[0]
    d = 4 + k
    f = sum((i < n//2) == (j < n//2) for i, j in bonds)
    low, high = 4 / (n*(r + 4*p)), 4*f / n
    E = levels(bonds)
    assert low <= d <= high
    assert abs(E[2*n] - formula_edge(k)) < 1e-8
    assert abs(E[2*n - 1] - Ev0) < 1e-8
    raises.append(E[2*n] - Ec0)
    print(f" N={n}: r={r}, p={p}, like-coloured bonds f={f}, k={k:.5f}")
    print(f"   d=4+k={d:.5f}, bounds {low:.5f} to {high:.5f}")
    print(f"   Ec={E[2*n]:.4f} eV, raise={raises[-1]:.4f} eV, "
          f"gap={E[2*n]-E[2*n-1]:.4f} eV")
assert all(x > y > 0 for x, y in zip(raises, raises[1:]))

# Controls at 128 atoms: disorder without odd rings, and many odd rings
n, perfect = diamond(4)
_, switched = one_switch(4)
scrambled = scramble_bipartite(perfect, 300)
assert connected(n, scrambled) and shortest_odd_ring(n, scrambled) is None
E_scr = levels(scrambled)[2*n]
assert abs(E_scr - Ec0) < 1e-8
print(f"N={n} scrambled bipartite: {len(scrambled - perfect)} of "
      f"{len(perfect)} bonds new, Ec = {E_scr:.4f} eV")
many = random_switches(n, perfect, 60)
assert connected(n, many) and shortest_odd_ring(n, many) is not None
k_many, E_many = adjacency_levels(n, many)[0], levels(many)[2*n]
assert abs(E_many - formula_edge(k_many)) < 1e-8 and E_many > Ec0
print(f"N={n} after 60 random switches: k = {k_many:.4f}, "
      f"Ec = {E_many:.4f} eV, raise = {E_many-Ec0:.4f} eV")

# Scope: the sign of V2 and the gap condition
for bonds in (perfect, switched, many):
    assert abs(levels(bonds, v2=-V2)[2*n] - (3*V1 + abs(V2))) < 1e-8
print(f"V2 = {-V2:+.1f} eV: Ec = {3*V1+abs(V2):.3f} eV with or without odd rings")
weak = -3.0
E_weak = levels(perfect, v2=weak)
assert abs(weak) < 2*abs(V1) and abs(E_weak[2*n] - E_weak[2*n-1]) < 1e-8
print(f"V2 = {weak:.1f} eV, bipartite: gap = "
      f"{abs(E_weak[2*n]-E_weak[2*n-1]):.4f} eV")

# Neglected effects, sized on the 128-atom cells
spread, samples = 0.05, 12
shift, lifts = [], []
for _ in range(samples):
    g = 1 + spread * rng.standard_normal((n, n))
    edge_p = levels(perfect, factor=g)[2*n]
    edge_s = levels(switched, factor=g)[2*n]
    largest = max(abs(V2*(g[i, j] - 1)) for i, j in perfect)
    assert abs(edge_p - Ec0) <= largest + 1e-9
    shift.append(edge_p - Ec0)
    lifts.append(edge_s - edge_p)
print(f"V2 spread {100*spread:.0f} % (rms {spread*abs(V2):.2f} eV), "
      f"{samples} samples, N={n}:")
print(f"   bipartite Ec moves by {np.mean(shift):+.4f} eV on average "
      f"(std {np.std(shift):.4f} eV)")
print(f"   raise by one switch: mean {np.mean(lifts):.4f} eV, "
      f"min {min(lifts):.4f}, max {max(lifts):.4f} eV")
for v3 in (-0.1, 0.1):
    edge_p, edge_s = (levels(x, v3=v3)[2*n] for x in (perfect, switched))
    assert edge_s > edge_p
    print(f"back-hybrid coupling {v3:+.1f} eV: bipartite Ec = {edge_p:.4f} eV, "
          f"raise = {edge_s-edge_p:.4f} eV")
for T in (300.0, 358.0):
    print(f"kT at {T:.0f} K = {k_boltzmann*T/e_charge:.4f} eV")
kT = k_boltzmann * 300.0 / e_charge
N_thermal = 8*V1*V2 / (kT*(kT + 2*s))
assert abs(formula_edge(-4 + 8/N_thermal) - Ec0 - kT) < 1e-10
print(f"one-switch raise must be below kT (300 K) for N > {N_thermal:.0f} atoms")

print("all tests passed")
```

Printed output:

```
V1 = -1.80 eV, V2 = -4.40 eV, V1*V2 = 7.920 eV^2
s = |V2|-2|V1| = 0.800 eV
bipartite: valence max -2.600 eV, conduction min -1.000 eV
bipartite gap = 1.600 eV
five-atom network: k = -1.0000, Ec = 3.1396 eV, raise = 4.1396 eV
random 16-atom networks: 20 with odd rings, all raised; 20 without, none raised
one bond switch (r = shortest odd ring, p = farthest atom from it):
 N=54: r=5, p=4, like-coloured bonds f=2, k=-3.92440
   d=4+k=0.07560, bounds 0.00353 to 0.14815
   Ec=-0.6870 eV, raise=0.3130 eV, gap=1.9130 eV
 N=128: r=5, p=6, like-coloured bonds f=2, k=-3.97092
   d=4+k=0.02908, bounds 0.00108 to 0.06250
   Ec=-0.8671 eV, raise=0.1329 eV, gap=1.7329 eV
 N=250: r=5, p=8, like-coloured bonds f=2, k=-3.98593
   d=4+k=0.01407, bounds 0.00043 to 0.03200
   Ec=-0.9332 eV, raise=0.0668 eV, gap=1.6668 eV
 N=432: r=5, p=10, like-coloured bonds f=2, k=-3.99216
   d=4+k=0.00784, bounds 0.00021 to 0.01852
   Ec=-0.9621 eV, raise=0.0379 eV, gap=1.6379 eV
N=128 scrambled bipartite: 220 of 256 bonds new, Ec = -1.0000 eV
N=128 after 60 random switches: k = -3.5019, Ec = 0.3413 eV, raise = 1.3413 eV
V2 = +4.4 eV: Ec = -1.000 eV with or without odd rings
V2 = -3.0 eV, bipartite: gap = 0.0000 eV
V2 spread 5 % (rms 0.22 eV), 12 samples, N=128:
   bipartite Ec moves by -0.0130 eV on average (std 0.0117 eV)
   raise by one switch: mean 0.1332 eV, min 0.1237, max 0.1402 eV
back-hybrid coupling -0.1 eV: bipartite Ec = -0.4000 eV, raise = 0.1110 eV
back-hybrid coupling +0.1 eV: bipartite Ec = -1.6000 eV, raise = 0.1644 eV
kT at 300 K = 0.0259 eV
kT at 358 K = 0.0309 eV
one-switch raise must be below kT (300 K) for N > 1507 atoms
all tests passed
```
